# Two-magnon electric-dipole absorption from exchange striction and its suppression by inversion: a program that tests the result

```python
"""
Two-magnon electric-dipole absorption of a collinear antiferromagnet.
Dipole operator: P = sum over bonds of p_bond * S_i.S_j, p_bond = -dJ/dE.
Result under test (linear spin waves, T = 0): the amplitude for a magnon pair is
  M_k = S*[(A*Re F_k - B_k*F_0)/eps_k + i*Im F_k],  F_k = sum_d p_d exp(i k.d)
with A = z*J*S + h, B_k = J*S*sum_d exp(i k.d), eps_k = sqrt(A^2 - B_k^2),
h = (2S-1)*D the single-ion anisotropy energy, d the vectors from an A site to
its neighbours. Susceptibility: Im chi(E) = pi/(eps0 V) sum_k |M_k|^2
delta(E - 2 eps_k). A bond with an inversion centre at its midpoint has p = 0.
Bond dipoles are in e nm, energies in eV, lengths in nm, fields in V/nm.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq


def pair_amplitude(F, F0, A, B, S):
    eps = np.sqrt(A**2 - B**2)
    return S * ((A * np.real(F) - B * F0) / eps + 1j * np.imag(F))


# ---------- metal-ligand-metal bond with two holes, solved exactly ----------
U_METAL, U_LIGAND, DELTA, SPACING = 7.0, 4.0, 3.0, 0.4


def spin_sector_bases():
    sym, anti = [], []
    for i in range(3):
        for j in range(i, 3):
            v = np.zeros((3, 3))
            v[i, j] += 1
            v[j, i] += 1
            sym.append(v.ravel() / np.linalg.norm(v))
            if i != j:
                w = np.zeros((3, 3))
                w[i, j], w[j, i] = 1, -1
                anti.append(w.ravel() / np.sqrt(2))
    return np.array(sym).T, np.array(anti).T


SINGLET, TRIPLET = spin_sector_bases()


def bond_cluster(t, shift, field=(0.0, 0.0), offset=0.0):
    """Return J (triplet minus singlet energy) and dipole difference (x, y)."""
    x = np.array([-SPACING / 2, 0.0, SPACING / 2])
    y = np.array([0.0, shift, 0.0])
    one = np.diag([-offset, DELTA, offset] - field[0] * x - field[1] * y)
    one[0, 1] = one[1, 0] = one[1, 2] = one[2, 1] = t
    eye = np.eye(3)
    ham = np.kron(one, eye) + np.kron(eye, one)
    for site, u in enumerate([U_METAL, U_LIGAND, U_METAL]):
        ham[4 * site, 4 * site] += u
    energy, dipole = [], []
    for basis in (SINGLET, TRIPLET):
        val, vec = np.linalg.eigh(basis.T @ ham @ basis)
        prob = (basis @ vec[:, 0])**2
        energy.append(val[0])
        dipole.append([prob @ (np.kron(r, np.ones(3)) + np.kron(np.ones(3), r))
                       for r in (x, y)])
    return energy[1] - energy[0], np.array(dipole[1]) - np.array(dipole[0])


def bond_dipole(t, shift, offset=0.0, step=0.02):
    """-dJ/dE by central differences, for fields along x and y."""
    out = []
    for f in ((step, 0.0), (0.0, step)):
        minus = (-f[0], -f[1])
        out.append(-(bond_cluster(t, shift, f, offset)[0]
                     - bond_cluster(t, shift, minus, offset)[0]) / (2 * step))
    return np.array(out)


t_small = 0.05
J_fourth_order = 4 * t_small**4 / DELTA**2 * (1 / U_METAL
                                              + 2 / (2 * DELTA + U_LIGAND))
assert abs(bond_cluster(t_small, 0.0)[0] / J_fourth_order - 1) < 0.02

# ---------- material-like parameters (rough, iron perovskite regime) ----------
S, J, D = 2.5, 5.0e-3, 5.0e-6
tilt_deg, n_index = 8.0, 2.3
h = (2 * S - 1) * D
hop = brentq(lambda t: bond_cluster(t, 0.0)[0] / (4 * S**2) - J, 0.2, 3.0)
shift = SPACING / 2 * np.tan(np.radians(tilt_deg))

# Inversion at the midpoint kills the bond dipole; breaking it restores it.
centred = bond_dipole(hop, 0.0)
bent = bond_dipole(hop, shift)
unequal = bond_dipole(hop, 0.0, offset=0.5)
assert np.max(np.abs(centred)) < 1e-9
assert abs(bent[1]) > 1e-4 and abs(bent[0]) < 1e-9
assert abs(unequal[0]) > 1e-4
# Energy derivative equals the triplet-minus-singlet dipole.
assert np.allclose(bent, bond_cluster(hop, shift)[1], rtol=1e-3, atol=1e-9)
assert np.allclose(unequal, bond_cluster(hop, 0.0, offset=0.5)[1],
                   rtol=1e-3, atol=1e-9)
p_bond = bent[1] / (4 * S**2)      # spin-5/2 bond: S_i.S_j carries 1/(2S)^2


# ---------- real-space magnon pairs with six unequal bond dipoles ----------
def real_space_test():
    size, spin, exch, aniso = 4, 2.5, 1.0, 0.5
    steps = [(1, 0, 0), (-1, 0, 0), (0, 1, 0), (0, -1, 0), (0, 0, 1), (0, 0, -1)]
    p = np.array([0.7, -0.4, 0.3, 0.9, -0.2, 0.5])
    sites = list(itertools.product(range(size), repeat=3))
    a_site = {r: i for i, r in enumerate([r for r in sites if sum(r) % 2 == 0])}
    b_site = {r: i for i, r in enumerate([r for r in sites if sum(r) % 2 == 1])}
    n = len(a_site)
    ham, pol = aniso * np.eye(2 * n), np.zeros((2 * n, 2 * n))
    for r, i in a_site.items():
        for d, pd in zip(steps, p):
            j = n + b_site[tuple((np.array(r) + d) % size)]
            for mat, c in ((ham, exch * spin), (pol, pd * spin)):
                mat[i, i] += c
                mat[j, j] += c
                mat[i, j] += c
                mat[j, i] += c
    metric = np.diag(np.r_[np.ones(n), -np.ones(n)])

    def modes(mat):
        K = np.linalg.cholesky(mat).T
        lam, vec = np.linalg.eigh(K @ metric @ K.T)
        order = np.argsort(-lam)
        lam, vec = lam[order], vec[:, order]
        return lam, np.linalg.solve(K, vec * np.sqrt(np.abs(lam)))

    lam, T = modes(ham)
    weight = (T.T @ pol @ T)[:n, n:]**2
    pair_energy = lam[:n, None] - lam[None, n:]
    k = 2 * np.pi / size * np.array(sites)
    phase = np.exp(1j * k @ np.array(steps).T)
    A = 6 * exch * spin + aniso
    B = exch * spin * phase.sum(axis=1).real
    M2 = np.abs(pair_amplitude(phase @ p, p.sum(), A, B, spin))**2 / 2
    eps = np.sqrt(A**2 - B**2)          # factor 1/2: each pair counted twice
    assert np.isclose(weight.sum(), M2.sum(), rtol=1e-8)
    for power in (-1, 1, 2):
        assert np.isclose((weight * pair_energy**power).sum(),
                          (M2 * (2 * eps)**power).sum(), rtol=1e-8)

    def ground_energy(f):
        mat = ham - f * pol
        return -modes(mat)[0][n:].sum() - np.trace(mat[n:, n:])

    f = 0.005
    chi_energy = -(ground_energy(f) + ground_energy(-f)
                   - 2 * ground_energy(0.0)) / f**2
    chi_absorption = 2 * (M2 / (2 * eps)).sum()   # (2/pi) int Im chi / E dE
    assert np.isclose(chi_energy, chi_absorption, rtol=2e-3)
    return chi_energy, chi_absorption


chi_pair = real_space_test()


# ---------- exact four-spin rings: pair weight as the spin grows ----------
def ring_deviation(spin):
    dim = int(2 * spin + 1)
    aniso = 2 * spin                    # equals (2S-1)*D with J = 1
    D_ring = aniso / (2 * spin - 1)
    states = [s for s in itertools.product(range(dim), repeat=4)
              if sum(s) == int(4 * spin)]
    index = {s: i for i, s in enumerate(states)}
    m = np.array(states) - spin
    bonds = []
    for i in range(4):
        j = (i + 1) % 4
        mat = np.diag(m[:, i] * m[:, j])
        for s, col in index.items():
            if s[i] < dim - 1 and s[j] > 0:
                mi, mj = s[i] - spin, s[j] - spin
                new = list(s)
                new[i] += 1
                new[j] -= 1
                amp = 0.5 * np.sqrt((spin * (spin + 1) - mi * (mi + 1))
                                    * (spin * (spin + 1) - mj * (mj - 1)))
                row = index[tuple(new)]
                mat[row, col] += amp
                mat[col, row] += amp
        bonds.append(mat)
    ham = sum(bonds) - D_ring * np.diag((m**2).sum(axis=1))
    g = eigh(ham, subset_by_index=[0, 0])[1][:, 0]
    result = []
    for right, left in ((1, -1), (1, 1)):
        Pg = sum(c * (b @ g) for c, b in zip((right, left) * 2, bonds))
        exact = Pg @ Pg - (g @ Pg)**2
        k = np.array([0.0, np.pi / 2])
        F = right * np.exp(1j * k) + left * np.exp(-1j * k)
        M = pair_amplitude(F, right + left, 2 * spin + aniso,
                           2 * spin * np.cos(k), spin)
        result.append(exact / (np.abs(M)**2).sum() - 1)
    return result


dev_small, dev_mid, dev_large = [ring_deviation(s) for s in (1.5, 2.5, 5.5)]
assert abs(dev_large[0]) < 0.1 and abs(dev_large[1]) < 0.15
assert abs(dev_large[0]) < 0.5 * abs(dev_small[0])

# ---------- absorption spectrum of the example ----------
n_grid = 120
q = (np.arange(n_grid) + 0.5) * np.pi / n_grid
cx, cy, cz = np.cos(q)[:, None, None], np.cos(q)[None, :, None], np.cos(q)
gamma = (cx + cy + cz) / 3
A = 6 * J * S + h
B = 6 * J * S * gamma
eps = np.sqrt(A**2 - B**2)
F_stag = 2j * p_bond * np.sin(q)[:, None, None] + 0 * gamma
M2 = np.abs(pair_amplitude(F_stag, 0.0, A, B, S))**2
M2_all = np.abs(pair_amplitude(6 * p_bond * gamma, 6 * p_bond, A, B, S))**2
M2_x = np.abs(pair_amplitude(2 * p_bond * cx + 0 * gamma, 2 * p_bond,
                             A, B, S))**2
E_pair = 2 * eps
top = 2 * A
e2_eps0 = const.e / const.epsilon_0 * 1e9                    # eV nm
hbar_c = const.hbar * const.c / const.e * 1e9                # eV nm
strength = np.pi * e2_eps0 / (2 * SPACING**3)                # eV / nm^2
chi_area = strength * M2.mean()                              # eV
assert np.isclose(chi_area, np.pi * e2_eps0 * S**2 * p_bond**2 / SPACING**3,
                  rtol=1e-6)
alpha_weight = strength * M2 * E_pair / (hbar_c * n_index) * 1e7   # eV/cm
alpha_area = alpha_weight.mean()
mean_energy = (M2 * E_pair).mean() / M2.mean()


def window(lo, hi):
    inside = (E_pair >= lo) & (E_pair <= hi)
    return (alpha_weight * inside).mean() / (hi - lo)


# Inverse-square-root edge: weight within x of the top grows as sqrt(x).
near = [M2[E_pair > top - x].sum() for x in (0.5e-3, 2.0e-3)]
edge_ratio = near[1] / near[0]
assert abs(edge_ratio - 2) < 0.1

# ---------- sizes of neglected effects ----------
oguchi = 1 + (1 - np.sqrt(1 - gamma**2).mean()) / (2 * S)
T_room = 300.0
kT = const.k * T_room / const.e
thermal = 1 / np.tanh(top / 2 / (2 * kT))
E_ph, mass, charge = 0.040, 16 * const.atomic_mass, -2.0
spring = mass * (E_ph * const.e / const.hbar)**2 / const.e * 1e-18   # eV/nm^2
phi = np.radians(tilt_deg)
dJ_du = -4 * J * np.tan(2 * phi) * np.cos(phi)**2 * 2 / SPACING
p_lattice = -dJ_du * charge / spring
dynamic = 1 / (1 - (top / E_ph)**2)
u_zero = np.sqrt(const.hbar**2 / (2 * mass * E_ph * const.e)) * 1e9
local_field = ((n_index**2 + 2) / 3)**2

print(f"spin S = {S}, exchange J = {J*1e3:.2f} meV, D = {D*1e3:.4f} meV")
print(f"metal spacing = {SPACING} nm, refractive index = {n_index}")
print(f"cluster: U metal {U_METAL}, U ligand {U_LIGAND}, Delta {DELTA} eV")
print(f"cluster hopping fixed by J = {hop:.4f} eV")
print(f"rotation = {tilt_deg} deg, ligand shift = {shift:.5f} nm")
print(f"dJ/dDelta of the spin-5/2 bond = {p_bond/shift*1e3:.4f} meV/eV")
print(f"bond dipole along ligand shift = {p_bond:.4e} e nm")
print(f"centred bond, largest |dipole|/(4S^2) = "
      f"{np.max(np.abs(centred))/(4*S**2):.1e} e nm")
print(f"straight bond, metal levels -0.5/+0.5 eV: dipole along bond = "
      f"{unequal[0]/(4*S**2):.4e} e nm")
print(f"static chi test (model units): energy {chi_pair[0]:.5f}, "
      f"absorption {chi_pair[1]:.5f}")
for spin, dev in ((1.5, dev_small), (2.5, dev_mid), (5.5, dev_large)):
    print(f"ring S={spin}: exact/spin-wave weight - 1: alternating "
          f"{dev[0]:+.4f}, uniform {dev[1]:+.4f}")
print(f"anisotropy energy h = {h*1e3:.4f} meV")
print(f"one-magnon gap at k=0 = {np.sqrt(h*(h+12*J*S))*1e3:.3f} meV")
print(f"two-magnon band top = {top*1e3:.2f} meV = "
      f"{top*const.e/(const.h*const.c)/100:.0f} cm^-1")
print(f"weight-averaged pair energy = {mean_energy*1e3:.2f} meV")
print(f"integral of Im chi dE = {chi_area*1e3:.4e} meV")
print(f"integral of alpha dE = {alpha_area*1e3:.3f} meV/cm")
for lo, hi in ((.08, .09), (.10, .11), (.12, .13), (.13, .14), (.14, top)):
    print(f"mean alpha, {lo*1e3:.0f} to {hi*1e3:.2f} meV = "
          f"{window(lo, hi):.4f} cm^-1")
print(f"edge weight ratio, 2.0 meV over 0.5 meV window = {edge_ratio:.4f}")
print(f"weight, equal dipoles on all bonds / alternating = "
      f"{M2_all.mean()/M2.mean():.2e}")
print(f"weight, equal dipoles on x bonds only / alternating = "
      f"{M2_x.mean()/M2.mean():.4f}")
for angle in (8.0, 4.0, 2.0, 0.0):
    u = SPACING / 2 * np.tan(np.radians(angle))
    p = bond_dipole(hop, u)[1] / (4 * S**2)
    print(f"rotation {angle:.0f} deg: |dipole| = {abs(p):.3e} e nm, "
          f"alpha area = {alpha_area*1e3*(p/p_bond)**2:.4f} meV/cm")
print("Neglected effects:")
print(f"magnon energy factor from zero-point interactions = {oguchi:.4f}")
print(f"attraction of neighbouring flips = {J*1e3:.1f} meV, "
      f"{100*J/top:.2f} % of band top")
print(f"thermal factor at {T_room:.0f} K, band top = {thermal:.4f}")
print(f"ligand mode taken = {E_ph*1e3:.0f} meV, charge = {charge:.0f} e")
print(f"ligand-motion dipole / electronic: static {p_lattice/p_bond:+.3f}, "
      f"at band top {p_lattice*dynamic/p_bond:+.4f}")
print(f"local-field intensity factor (Lorentz) = {local_field:.2f}")
print(f"zero-point ligand shift = {u_zero:.5f} nm, "
      f"(zero-point/static)^2 = {(u_zero/shift)**2:.4f}")
print(f"rotation at which the two shifts are equal = "
      f"{np.degrees(np.arctan(2*u_zero/SPACING)):.2f} deg")
print("OK")
```

Printed output:

```
spin S = 2.5, exchange J = 5.00 meV, D = 0.0050 meV
metal spacing = 0.4 nm, refractive index = 2.3
cluster: U metal 7.0, U ligand 4.0, Delta 3.0 eV
cluster hopping fixed by J = 1.0724 eV
rotation = 8.0 deg, ligand shift = 0.02811 nm
dJ/dDelta of the spin-5/2 bond = -2.5638 meV/eV
bond dipole along ligand shift = -7.2063e-05 e nm
centred bond, largest |dipole|/(4S^2) = 6.7e-16 e nm
straight bond, metal levels -0.5/+0.5 eV: dipole along bond = 2.4308e-04 e nm
static chi test (model units): energy 18.61139, absorption 18.61135
ring S=1.5: exact/spin-wave weight - 1: alternating +0.1790, uniform +0.1672
ring S=2.5: exact/spin-wave weight - 1: alternating +0.0935, uniform +0.0425
ring S=5.5: exact/spin-wave weight - 1: alternating +0.0401, uniform +0.0170
anisotropy energy h = 0.0200 meV
one-magnon gap at k=0 = 1.732 meV
two-magnon band top = 150.04 meV = 1210 cm^-1
weight-averaged pair energy = 138.36 meV
integral of Im chi dE = 2.8829e-02 meV
integral of alpha dE = 87.889 meV/cm
mean alpha, 80 to 90.00 meV = 0.0538 cm^-1
mean alpha, 100 to 110.00 meV = 0.1914 cm^-1
mean alpha, 120 to 130.00 meV = 0.6666 cm^-1
mean alpha, 130 to 140.00 meV = 1.3830 cm^-1
mean alpha, 140 to 150.04 meV = 5.9682 cm^-1
edge weight ratio, 2.0 meV over 0.5 meV window = 1.9608
weight, equal dipoles on all bonds / alternating = 6.37e-07
weight, equal dipoles on x bonds only / alternating = 0.7409
rotation 8 deg: |dipole| = 7.206e-05 e nm, alpha area = 87.8892 meV/cm
rotation 4 deg: |dipole| = 3.586e-05 e nm, alpha area = 21.7579 meV/cm
rotation 2 deg: |dipole| = 1.791e-05 e nm, alpha area = 5.4262 meV/cm
rotation 0 deg: |dipole| = 0.000e+00 e nm, alpha area = 0.0000 meV/cm
Neglected effects:
magnon energy factor from zero-point interactions = 1.0194
attraction of neighbouring flips = 5.0 meV, 3.33 % of band top
thermal factor at 300 K, band top = 1.1162
ligand mode taken = 40 meV, charge = -2 e
ligand-motion dipole / electronic: static +1.274, at band top -0.0975
local-field intensity factor (Lorentz) = 5.90
zero-point ligand shift = 0.00571 nm, (zero-point/static)^2 = 0.0413
rotation at which the two shifts are equal = 1.64 deg
OK
```
